**Depletion capacitance on a dielectric with inverse-root differential permittivity**

For \(dD/dE=B/\sqrt{a+E^2}\), the program tests \(1/C^2=2\sqrt a\,V/(qNB)+V^2/B^2\), where \(V\) is the band bending, \(C\) the capacitance per area, \(N\) the donor density, \(q\) the elementary charge and \(B=\varepsilon_0 b\). It integrates Poisson's equation numerically from the permittivity and differentiates voltage by charge. It asserts agreement with the formulas for capacitance, slope, curvature, width and surface field at three donor densities and two bendings. The printed curvature is 0.011338 cm⁴/(µF² V²) in all six cases. Further assertions cover the voltage shift due to mobile electrons with Fermi statistics, the reduction of curvature by a series interfacial layer, and the curvature of two other dielectric laws. The output also gives the estimated effects of temperature, nearness to breakdown and leakage through the ideal barrier. Material parameters are rough values typical of niobium-doped strontium titanate.

## Numerical verification

```python
"""Depletion capacitance of a Schottky junction on a nonlinear dielectric.

Result under test: if dD/dE = B/sqrt(a + E^2), with B = eps0*b, then
    1/C^2 = 2*sqrt(a)*V/(q*N*B) + V^2/B^2,
so that the curvature 2/B^2 does not contain the donor density N.
V: band bending, C: capacitance per area, E: field, D: displacement,
W: depletion width, q: elementary charge. SI units inside the program.
Material parameters are rough values typical of Nb-doped SrTiO3.
"""
import math
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma

q, kB, eps0 = const.e, const.k, const.epsilon_0
temperature = 300.0
thermal_voltage = kB * temperature / q
eps_r_zero = 300.0
field_scale = 0.5e8                      # sqrt(a), V/m
b = eps_r_zero * field_scale             # V/m
B = eps0 * b                             # C/m^2
donor_list = [3e24, 1e25, 3e25]          # 1/m^3
bendings = [1.2, 2.5]                    # V
MV_CM = 1e8                              # V/m in one MV/cm


def close(value, reference, tol):
    return abs(value - reference) <= tol * abs(reference)


def eps_main(field):
    return B / math.hypot(field_scale, field)


# Landau law E = alpha*D + beta*D^3, matched to the main law at small D
alpha = field_scale / B
beta = field_scale / (6 * B**3)


def eps_landau(field):
    p = alpha / beta
    arg = 1.5 * field / (beta * p) * math.sqrt(3 / p)
    disp = 2 * math.sqrt(p / 3) * math.sinh(math.asinh(arg) / 3)
    return 1 / (alpha + 3 * beta * disp**2)


def eps_ratio_law(field):
    """Differential permittivity when D/E = B/sqrt(a + E^2)."""
    return B * field_scale**2 / math.hypot(field_scale, field)**3


def junction(permittivity, donors, bending, elastance=0.0):
    """Integrate Poisson's equation from the depletion edge, then
    differentiate voltage by charge. elastance: 1/C of a series layer.
    Derivatives are taken with respect to the total voltage."""
    rho = q * donors
    v_end = 1.1 * bending
    w_max = 1.01 * math.sqrt(2 * permittivity(0.0) * v_end / rho)

    def rhs(s, y):
        return [rho / permittivity(y[0]), y[0]]

    def reached(s, y):
        return y[1] - v_end
    reached.terminal = True
    run = solve_ivp(rhs, (0, w_max), [0.0, 0.0], method="DOP853",
                    rtol=1e-12, atol=[1e-4, 1e-13], max_step=w_max / 100,
                    events=reached, dense_output=True)
    assert run.status == 1
    w_end = run.t[-1]
    width = brentq(lambda w: run.sol(w)[1] - bending, 0, w_end, xtol=1e-22)
    voltage = Chebyshev.interpolate(
        lambda w: run.sol(w)[1] + rho * w * elastance, 16, domain=[0, w_end])
    d1, d2, d3 = [voltage.deriv(n)(width) for n in (1, 2, 3)]
    return dict(width=width, field=run.sol(width)[0], C=rho / d1,
                slope=2 * d2 / rho**2, curvature=2 * d3 / (rho**2 * d1),
                profile=run.sol)


def inverse_c2(bending, donors, scale=field_scale):
    return 2 * scale * bending / (q * donors * B) + (bending / B)**2


def v_zero(donors):
    return B * field_scale / (q * donors)


# --- main law: capacitance, slope, curvature, width, field
results = {}
for N in donor_list:
    for V in bendings:
        r = junction(eps_main, N, V)
        results[N, V] = r
        u = math.acosh(1 + V / v_zero(N))
        assert close(1 / r["C"]**2, inverse_c2(V, N), 1e-6)
        assert close(r["curvature"], 2 / B**2, 1e-5)
        assert close(r["slope"], 2 / (q * N * eps_main(r["field"])), 1e-5)
        assert close(r["width"], u * B / (q * N), 1e-7)
        assert close(r["field"], field_scale * math.sinh(u), 1e-7)
        series = quad(lambda w: 1 / eps_main(r["profile"](w)[0]),
                      0, r["width"], epsabs=0, epsrel=1e-9)[0]
        assert close(series, 1 / r["C"], 1e-6)

# --- limits of small and large bending
N_top = donor_list[-1]
small = junction(eps_main, N_top, 1e-3 * v_zero(N_top))
line = 2e-3 * v_zero(N_top) / (q * N_top * eps0 * eps_r_zero)
assert close(1 / small["C"]**2, line, 1e-3)
large_V = 100 * v_zero(N_top)
large = junction(eps_main, N_top, large_V / 10)
assert close(large["C"], B / (large_V / 10), 0.12)

# --- other dielectric laws: curvature is 2*E''(D)/E and is not constant
landau = junction(eps_landau, N_top, bendings[1])
D_s = q * N_top * landau["width"]
assert close(landau["curvature"], 12 * beta / (alpha + beta * D_s**2), 1e-5)
ratio_law = []
for N in donor_list[:2]:
    r = junction(eps_ratio_law, N, 1.0)
    D_s = q * N * r["width"]
    assert close(r["curvature"], 6 * B**2 / (B**2 - D_s**2)**2, 1e-4)
    ratio_law.append(r["curvature"] * B**2 / 2)
assert ratio_law[1] > 1.5 * ratio_law[0]

# --- series interfacial layer
layer_nm, layer_eps = 0.4, 10.0
C_layer = eps0 * layer_eps / (layer_nm * 1e-9)
layer_factor = {}
for N in (donor_list[0], N_top):
    r = junction(eps_main, N, bendings[0], 1 / C_layer)
    C_dep = results[N, bendings[0]]["C"]
    expected = C_layer / (C_layer + C_dep)
    layer_factor[N] = r["curvature"] * B**2 / 2
    assert close(layer_factor[N], expected, 1e-5)

# --- mobile electrons: three anisotropic valleys, Fermi statistics
m_light, m_heavy = 0.7, 7.0              # in electron masses, rough
valley_mass = (m_light**2 * m_heavy)**(1 / 3) * const.m_e
N_c = 6 * (2 * math.pi * valley_mass * kB * temperature / const.h**2)**1.5
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = 3.5 * (nodes + 1), 3.5 * weights


def fermi(j, eta):
    f = nodes**(2 * j + 1) / (1 + np.exp(nodes**2 - eta))
    return 2 * float(np.dot(weights, f)) / gamma(j + 1)


eta = brentq(lambda e: N_c * fermi(0.5, e) / N_top - 1, -10, 10, xtol=1e-14)
shift = thermal_voltage * fermi(1.5, eta) / fermi(0.5, eta)


def net_charge(v):
    return q * (N_top - N_c * fermi(0.5, eta - v / thermal_voltage))


v_start = 1e-3 * thermal_voltage
e_start = math.sqrt(net_charge(v_start) * v_start / eps_main(0.0))


def tail_rhs(s, y):
    charge = net_charge(y[0])
    return [y[1], charge / eps_main(y[1]), charge]


def tail_end(s, y):
    return y[0] - 2.6


tail_end.terminal = True
tail = solve_ivp(tail_rhs, (0, 400e-9), [v_start, e_start, 0.0],
                 method="DOP853", rtol=1e-11, atol=[1e-13, 1e-3, 1e-13],
                 max_step=1e-9, events=tail_end, dense_output=True)
assert tail.status == 1
tail_error = {}
for V in bendings:
    s0 = brentq(lambda s: tail.sol(s)[0] - V, 0, tail.t[-1], xtol=1e-22)
    hi, lo = tail.sol(s0 + 5e-11), tail.sol(s0 - 5e-11)
    C_full = (hi[2] - lo[2]) / (hi[0] - lo[0])
    assert close(1 / C_full**2, inverse_c2(V - shift, N_top), 2e-5)
    tail_error[V] = inverse_c2(V, N_top) * C_full**2 - 1

# --- leakage: thermionic plus WKB tunnelling from the metal
barrier = bendings[0] - eta * thermal_voltage      # eV
trans = math.sqrt(m_light * m_heavy)
valleys = [(m_light, trans), (m_light, trans), (m_heavy, m_light)]
richardson = 4 * math.pi * q * const.m_e * kB**2 / const.h**3


def leakage(bending, tunnelling=True):
    u = math.acosh(1 + bending / v_zero(N_top))
    x = np.linspace(0, u, 600)
    edge = barrier - bending + v_zero(N_top) * (np.cosh(u - x) - 1)
    energy = np.linspace(-0.5, barrier + 0.6, 4000)
    supply = np.logaddexp(0, -energy / thermal_voltage)
    if tunnelling:
        root = np.sqrt(np.maximum(edge[None, :] - energy[:, None], 0))
        action = trapezoid(root, x * B / (q * N_top), axis=1)
    total = 0.0
    for m_normal, m_transverse in valleys:
        if tunnelling:
            kappa = math.sqrt(2 * m_normal * const.m_e * q) / const.hbar
            passed = np.exp(-2 * kappa * action)
            passed[energy >= barrier] = 1.0
        else:
            passed = (energy >= barrier).astype(float)
        total += m_transverse * trapezoid(passed * supply, energy)
    return richardson * temperature**2 * total / thermal_voltage


thermionic = (richardson * temperature**2 * sum(v[1] for v in valleys)
              * math.exp(-barrier / thermal_voltage))
assert close(leakage(bendings[1], False), thermionic, 0.03)
J_leak = leakage(bendings[1])
G_leak = (leakage(bendings[1] + 0.05) - leakage(bendings[1] - 0.05)) / 0.1
loss = G_leak / (2 * math.pi * 1e6 * results[N_top, bendings[1]]["C"])

# --- hot operation: Curie-Weiss permittivity, b held fixed
T_hot, T_curie = 358.0, 35.0
eps_hot = eps_r_zero * (temperature - T_curie) / (T_hot - T_curie)
hot = inverse_c2(1.2, N_top, b / eps_hot) / inverse_c2(1.2, N_top) - 1
breakdown = 2.0                          # MV/cm, rough

# --- printed numbers
print(f"temperature: {temperature:.0f} K; kT/q: {thermal_voltage:.5f} V")
print(f"zero-field relative permittivity: {eps_r_zero:.0f}")
print(f"sqrt(a): {field_scale/MV_CM:.2f} MV/cm; b: {b/MV_CM:.0f} MV/cm")
print(f"B = eps0*b: {B*100:.3f} uC/cm2")
print(f"coefficient 1/B^2: {1e-4/B**2:.6f} cm4/(uF2 V2)")
print(f"curvature 2/B^2: {2e-4/B**2:.6f} cm4/(uF2 V2)")
for N in donor_list:
    print(f"donor density {N*1e-6:.0e} cm^-3: V0 = {v_zero(N):.3f} V")
    slope0 = 2e-4 / (q * N * eps0 * eps_r_zero)
    print(f"  initial slope of 1/C^2: {slope0:.5f} cm4/(uF2 V)")
    for V in bendings:
        r = results[N, V]
        flat = math.sqrt(q * N * eps0 * eps_r_zero / (2 * V))
        apparent = 2 / (q * eps0 * eps_r_zero * r["slope"]) * 1e-6
        print(f"  V = {V} V: width {r['width']*1e9:.2f} nm, "
              f"surface field {r['field']/MV_CM:.3f} MV/cm")
        print(f"    C {r['C']*100:.3f} uF/cm2 (constant permittivity: "
              f"{flat*100:.3f}), 1/C^2 {1e-4/r['C']**2:.5f} cm4/uF2")
        print(f"    numerical curvature {r['curvature']*1e-4:.6f} "
              f"cm4/(uF2 V2), apparent donors {apparent:.3e} cm^-3")
print("Neglected effects (3e19 cm^-3 unless stated):")
print(f"valley masses: {m_light}, {m_light}, {m_heavy} electron masses")
print(f"density of states N_c: {N_c*1e-6:.2e} cm^-3; eta: {eta:.3f}")
print(f"electron-tail voltage shift: {shift*1e3:.2f} mV")
for V in bendings:
    print(f"  1/C^2 too large without it, {V} V: {100*tail_error[V]:.2f} %")
print(f"interfacial layer {layer_nm} nm, permittivity {layer_eps:.0f}: "
      f"{C_layer*100:.1f} uF/cm2")
for N, factor in layer_factor.items():
    print(f"  curvature factor, {N*1e-6:.0e} cm^-3, 1.2 V: {factor:.3f}")
print(f"Landau law, 2.5 V: curvature factor "
      f"{landau['curvature']*B**2/2:.3f}, 1/C^2 factor "
      f"{1/landau['C']**2/inverse_c2(2.5, N_top):.4f}")
print(f"law read as D/E, 1 V: curvature factors {ratio_law[0]:.2f} "
      f"(3e18 cm^-3), {ratio_law[1]:.2f} (1e19 cm^-3)")
print(f"at {T_hot:.0f} K: permittivity {eps_hot:.0f}, 1/C^2 at 1.2 V "
      f"changes by {100*hot:.1f} % (b fixed)")
print(f"curvature change if b rises by 10 %: {100*(1/1.1**2-1):.1f} %")
peak = results[N_top, 2.5]["field"] / MV_CM
print(f"peak field / rough breakdown field of {breakdown:.0f} MV/cm: "
      f"{peak/breakdown:.2f}")
print(f"barrier height: {barrier:.3f} eV")
print(f"leakage at 2.5 V: {J_leak*1e-4:.1e} A/cm2, "
      f"{J_leak/thermionic:.0f} times thermionic alone")
print(f"leakage conductance / (omega C) at 1 MHz: {loss:.1e}")
print("no test failed")
```

It prints:

```
temperature: 300 K; kT/q: 0.02585 V
zero-field relative permittivity: 300
sqrt(a): 0.50 MV/cm; b: 150 MV/cm
B = eps0*b: 13.281 uC/cm2
coefficient 1/B^2: 0.005669 cm4/(uF2 V2)
curvature 2/B^2: 0.011338 cm4/(uF2 V2)
donor density 3e+18 cm^-3: V0 = 13.816 V
  initial slope of 1/C^2: 0.15665 cm4/(uF2 V)
  V = 1.2 V: width 114.35 nm, surface field 0.213 MV/cm
    C 2.258 uF/cm2 (constant permittivity: 2.306), 1/C^2 0.19614 cm4/uF2
    numerical curvature 0.011338 cm4/(uF2 V2), apparent donors 2.760e+18 cm^-3
  V = 2.5 V: width 163.82 nm, surface field 0.314 MV/cm
    C 1.530 uF/cm2 (constant permittivity: 1.598), 1/C^2 0.42706 cm4/uF2
    numerical curvature 0.011338 cm4/(uF2 V2), apparent donors 2.540e+18 cm^-3
donor density 1e+19 cm^-3: V0 = 4.145 V
  initial slope of 1/C^2: 0.04699 cm4/(uF2 V)
  V = 1.2 V: width 61.65 nm, surface field 0.407 MV/cm
    C 3.936 uF/cm2 (constant permittivity: 4.211), 1/C^2 0.06456 cm4/uF2
    numerical curvature 0.011338 cm4/(uF2 V2), apparent donors 7.755e+18 cm^-3
  V = 2.5 V: width 87.00 nm, surface field 0.627 MV/cm
    C 2.557 uF/cm2 (constant permittivity: 2.917), 1/C^2 0.15292 cm4/uF2
    numerical curvature 0.011338 cm4/(uF2 V2), apparent donors 6.238e+18 cm^-3
donor density 3e+19 cm^-3: V0 = 1.382 V
  initial slope of 1/C^2: 0.01566 cm4/(uF2 V)
  V = 1.2 V: width 34.19 nm, surface field 0.789 MV/cm
    C 6.090 uF/cm2 (constant permittivity: 7.294), 1/C^2 0.02696 cm4/uF2
    numerical curvature 0.011338 cm4/(uF2 V2), apparent donors 1.606e+19 cm^-3
  V = 2.5 V: width 46.78 nm, surface field 1.313 MV/cm
    C 3.661 uF/cm2 (constant permittivity: 5.053), 1/C^2 0.07459 cm4/uF2
    numerical curvature 0.011338 cm4/(uF2 V2), apparent donors 1.068e+19 cm^-3
Neglected effects (3e19 cm^-3 unless stated):
valley masses: 0.7, 0.7, 7.0 electron masses
density of states N_c: 1.39e+20 cm^-3; eta: -1.460
electron-tail voltage shift: 26.83 mV
  1/C^2 too large without it, 1.2 V: 2.98 %
  1/C^2 too large without it, 2.5 V: 1.60 %
interfacial layer 0.4 nm, permittivity 10: 22.1 uF/cm2
  curvature factor, 3e+18 cm^-3, 1.2 V: 0.907
  curvature factor, 3e+19 cm^-3, 1.2 V: 0.784
Landau law, 2.5 V: curvature factor 0.673, 1/C^2 factor 0.9321
law read as D/E, 1 V: curvature factors 4.05 (3e18 cm^-3), 9.05 (1e19 cm^-3)
at 358 K: permittivity 246, 1/C^2 at 1.2 V changes by 15.3 % (b fixed)
curvature change if b rises by 10 %: -17.4 %
peak field / rough breakdown field of 2 MV/cm: 0.66
barrier height: 1.238 eV
leakage at 2.5 V: 5.8e-11 A/cm2, 647 times thermionic alone
leakage conductance / (omega C) at 1 MHz: 6.7e-12
no test failed
```
